# Enumerating Coincidence Cells of a Hexagonal Monolayer on a-Plane Sapphire

## Definitions and conventions

The columns of $S$ are primitive translation vectors of the substrate surface, and those of $F$ are primitive vectors of the free monolayer. The film basis is

$$F=a_f\begin{pmatrix}1&1/2\\0&\sqrt3/2\end{pmatrix}.$$

The areas of the two primitive cells are $A_S=\det S$ and $A_F=\det F$. A coincidence cell is a pair of integer matrices $M,N$ with

$$SM=GFN,\qquad n=\det M>0,\quad m=\det N>0 .$$

It contains $n$ substrate and $m$ film primitive cells. The matrix $G$ is the uniform deformation of the film that makes the coincidence exact; the substrate is rigid. We write $G=R(\theta)U$, with $R$ a rotation and $U$ symmetric and positive. The eigenvalues of $U$ are the stretches $\lambda_1\ge\lambda_2$, and $e_i=\lambda_i-1$ are the principal Biot strains. The task is to list all cells with $n\le n_{\max}$ and $|e_i|\le\varepsilon<1$, each once.

Pairs with $\det N<0$ add nothing: the hexagonal lattice has mirror lines, so a film mirror turns them into pairs with $\det N>0$.

The $x$ axis lies along sapphire $[\bar1100]$, $y$ along $[0001]$, and the outward normal along $[11\bar20]$. The angle $\theta$ is the rotation angle of $R$, taken modulo $60^\circ$ in $(-30^\circ,30^\circ]$. For an unstrained film it is the angle of the first film vector from $x$; strain turns that vector slightly away from $\theta$. For MoS$_2$ this vector is a zigzag direction.

## The surface lattice is oblique

Consider the rectangle of sides $\sqrt3a$ and $c$ in the a-plane. Its sides are translations, but the rectangle is not primitive. Let $\mathbf a_1,\mathbf a_2$ be the hexagonal vectors of bulk sapphire, $120^\circ$ apart. The surface normal is parallel to $\mathbf a_1+\mathbf a_2$, and

$$(u\mathbf a_1+v\mathbf a_2+w\mathbf c)\cdot(\mathbf a_1+\mathbf a_2)=\tfrac12(u+v)a^2 .$$

A bulk translation therefore lies in the surface when $u+v=0$. The rhombohedral centring $(2/3,1/3,1/3)$, less $\mathbf a_1$, gives $(-1/3,1/3,1/3)$, which meets this condition. Since $\mathbf a_2-\mathbf a_1$ points along $x$ with length $\sqrt3a$, the primitive vectors are

$$\mathbf s_1=(\sqrt3a,0),\qquad \mathbf s_2=(a/\sqrt3,\;c/3),\qquad A_S=ac/\sqrt3 .$$

The rectangle has area $\sqrt3ac=3A_S$.

The mirror $x\to-x$ sends $\mathbf s_2$ to $\mathbf s_2-\tfrac23\mathbf s_1$, which is not a lattice vector. Orientations $+\theta$ and $-\theta$ are thus inequivalent in general. On the opposite face of the wafer, a right-handed frame with the same $y$ has $x$ reversed, so the listed angles change sign.

A half turn about the normal does survive. It exchanges $\mathbf a_1,\mathbf a_2$ and reverses $\mathbf c$; with a shift $\mathbf c/2$ it acts as $(u,v,w)\to(v,u,\tfrac12-w)$. This exchanges the aluminium sites $(0,0,z)$ and $(0,0,\tfrac12-z)$ and the oxygen sites $(x_O,0,\tfrac14)$ and $(0,x_O,\tfrac14)$, and the remaining sites likewise. Monolayer MoS$_2$ has only threefold symmetry about its normal, but a $60^\circ$ turn equals a $180^\circ$ turn followed by a $-120^\circ$ turn. Its two antiparallel orientations therefore have equal energy on an ideal, bulk-terminated terrace. A step edge need not respect the half turn and can separate them.

## Rotation and strain

Let $U$ have diagonal elements $u_1,u_2$ and off-diagonal element $w$. With $c_\theta=\cos\theta$ and $s_\theta=\sin\theta$, multiplication gives

$$RU=\begin{pmatrix}c_\theta u_1-s_\theta w&c_\theta w-s_\theta u_2\\ s_\theta u_1+c_\theta w&s_\theta w+c_\theta u_2\end{pmatrix}.$$

In the sum of diagonal elements and in the difference of off-diagonal ones, $w$ cancels:

$$G_{11}+G_{22}=c_\theta(\lambda_1+\lambda_2),\qquad G_{21}-G_{12}=s_\theta(\lambda_1+\lambda_2).$$

Since $\lambda_1+\lambda_2>0$,

$$\theta=\operatorname{atan2}(G_{21}-G_{12},\,G_{11}+G_{22}),$$
$$\lambda_1+\lambda_2=\sqrt{(G_{11}+G_{22})^2+(G_{21}-G_{12})^2}.$$

Using $\lambda_1\lambda_2=\det G$ in $(\lambda_1-\lambda_2)^2=(\lambda_1+\lambda_2)^2-4\det G$ and collecting terms,

$$\lambda_1-\lambda_2=\sqrt{(G_{11}-G_{22})^2+(G_{21}+G_{12})^2}.$$

The angle between one film vector and its substrate partner is not $\theta$ in general, because $U$ also turns vectors. A vector at angle $\phi$ from the first principal axis moves to $\phi'$ with $\tan\phi'=r\tan\phi$, $r=\lambda_2/\lambda_1$. With $t=\tan\phi$,

$$\tan(\phi-\phi')=\frac{(1-r)t}{1+rt^2}.$$

This is largest at $t^2=1/r$, where it equals $(1-r)/(2\sqrt r)$. The corresponding sine is $(1-r)/(1+r)$, so the error of a one-vector angle is at most $\arcsin[(\lambda_1-\lambda_2)/(\lambda_1+\lambda_2)]$.

## A finite and complete search

Replacing $(M,N)$ by $(MQ,NQ)$, with $Q$ an integer matrix of determinant 1, changes the basis of the supercell and nothing else. Column operations of this kind bring $M$ to the Hermite form

$$H=\begin{pmatrix}p&b\\0&d\end{pmatrix},\qquad pd=n,\quad 0\le b<p .$$

The form is unique: $p$ is the smallest positive first coordinate of a sublattice point whose second coordinate is zero, $d$ is the smallest positive second coordinate, and $b$ is then fixed modulo $p$. For each divisor $p$ there are $p$ choices of $b$, hence $\sigma(n)=\sum_{p|n}p$ sublattices of index $n$.

Hermite columns can be long. Gauss reduction replaces them by short vectors of the same sublattice: order the two by length, subtract from the longer the nearest integer multiple of the shorter, and repeat until that integer is zero. A projection ratio of exactly $\pm1/2$ must be rounded to zero or treated as the stopping point; rounding it away from zero makes the loop cycle, which happens for one of the 127 sublattices in the example below. An exchange is accompanied by one sign change to keep the determinant positive.

Let $\mathbf A_1,\mathbf A_2$ be the reduced vectors and $\mathbf v_i$ their film partners, $\mathbf A_i=G\mathbf v_i$. Every stretch lies between $1-\varepsilon$ and $1+\varepsilon$, so

$$\frac{|\mathbf A_i|}{1+\varepsilon}\le|\mathbf v_i|\le\frac{|\mathbf A_i|}{1-\varepsilon}.$$

Finitely many film vectors qualify. Any admissible pair can be brought by some $Q$ to the stored reduced basis of its sublattice, and its film vectors then lie in these windows. The search is therefore complete. The windows are necessary but not sufficient, so $e_1,e_2$ must still be computed for each pair.

The film basis must not be required to be reduced as well. A small strain can carry a basis across the boundary of the reduction conditions, and comparing two separately reduced bases then pairs the wrong vectors.

## Removing equivalent cells

The rational matrix $T=MN^{-1}$ labels the coincidence relation, because $(MQ)(NQ)^{-1}=T$ and $G=STF^{-1}$. A $60^\circ$ turn $C$ of the film satisfies $FP=CF$ with

$$P=\begin{pmatrix}0&-1\\1&1\end{pmatrix}.$$

Replacing $N$ by $P^kN$ turns $T$ into $TP^{-k}$ and $G$ into $GC^{-k}$. The strains are unchanged and $\theta$ shifts by $-60^\circ k$. The six matrices $TP^k$ are distinct, since $T$ is invertible, and form one class.

Repetition of a smaller cell means $M=M'D$, $N=N'D$ with $|\det D|>1$. Stack $M$ on $N$ to form a $4\times2$ matrix. Each of its six $2\times2$ minors carries the factor $\det D$. Conversely, the Smith form shows that a divisor with $|\det D|$ equal to the gcd $g$ of the minors can be split off. The cell is therefore primitive if and only if $g=1$.

If $T=A/q$ with $A$ an integer matrix, then $A$ stacked on $q$ times the unit matrix represents the same relation. Its minors are $\det A$, $q^2$ and, up to sign, $q$ times the elements of $A$. Dividing out their gcd $g$ gives the smallest cell:

$$n=|\det A|/g,\qquad m=q^2/g .$$

## Pseudocode

```
points = film lattice points out to the longest window
classes = {}
for n = 1 .. n_max:
  for each Hermite form H of determinant n:
    M = GaussReduce(S, H);  A = S M
    V1, V2 = points in the length windows of A1, A2
    for (v1, v2) in V1 x V2:
      N = [v1 v2]
      skip unless det N lies within
        det A / det F / (1 +- eps)^2
      G = A (F N)^-1;  get theta, e1, e2
      skip unless |e1|, |e2| <= eps
      B = M adj(N);  q = det N
      divide B and q by their common gcd
      key = smallest of (B P^k, q), k = 0..5
      if key is new: store M, N, theta, e1, e2
```

Because $n$ ascends, the first appearance of a key is its smallest cell. The key uses integers alone, so two relations with nearly equal angles are never merged by rounding.

## Cost and the number of accidental matches

The average of $\sigma(n)$ grows as $\pi^2n/6$, so there are about $\pi^2n_{\max}^2/12$ sublattices. A window is a ring of area about $4\pi\varepsilon|\mathbf A_i|^2$. In a reduced basis the angle between the vectors has sine at least $\sqrt3/2$, so $|\mathbf A_1||\mathbf A_2|\le2nA_S/\sqrt3$. The product of the two ring areas, in units of $A_F^2$, estimates the average number of pairs per sublattice as at most about

$$\frac{64\pi^2}{3}\,\varepsilon^2\left(\frac{nA_S}{A_F}\right)^2 .$$

This is not a bound for each sublattice. A thin ring holds a discrete number of points whatever its area, and in the example below 31 of 127 sublattices exceed the estimate, by up to a factor of 3.6, while the total stays below it. The pair work thus grows roughly as $\varepsilon^2n_{\max}^4$. The dependence on $\varepsilon$ is the rougher one: in the example at $n_{\max}=24$, the prefactor varies by a factor of about 1.8 for $\varepsilon$ between 0.75% and 3%. Scanning the whole table of film points for each sublattice also costs of order $n_{\max}^4$; sorting the table by length reduces that part.

The expected number of hits follows from a volume. For a fixed sublattice, $N=F^{-1}G^{-1}A$ with $A=SM$, and a volume in the four-dimensional space of $G^{-1}$ is multiplied by $(\det A/\det F)^2=(nA_S/A_F)^2$. To leading order in strain, $G$ and $G^{-1}$ fill equal volumes, and $d^4G=2\,d\theta\,du_1\,du_2\,dw$. The angle contributes $2\pi$. In terms of principal strains and the axis angle $\varphi\in[0,\pi)$, $du_1du_2dw=(e_1-e_2)\,de_1de_2d\varphi$. The integral of $e_1-e_2$ over $-\varepsilon\le e_2\le e_1\le\varepsilon$ is $4\varepsilon^3/3$, so the strain volume is $4\pi\varepsilon^3/3$. One integer matrix per unit volume gives

$$N_{\rm hits}\approx\frac{16\pi^2}{3}\,\varepsilon^3\left(\frac{A_S}{A_F}\right)^2\sum_{n\le n_{\max}}\sigma(n)\,n^2 .$$

The sum grows as $n_{\max}^4$. Small strain in a large cell is thus expected by chance and is no evidence of epitaxial preference.

## Worked example: MoS$_2$ on sapphire

We take the rough values $a=0.476$ nm, $c=1.299$ nm and $a_f=0.316$ nm, with $n_{\max}=12$ and $\varepsilon=3\%$. Then $\mathbf s_1=(0.8245,0)$ nm, $\mathbf s_2=(0.2748,0.4330)$ nm, $A_S=0.3570$ nm$^2$ and $A_F=0.0865$ nm$^2$.

The search covers 127 sublattices and yields 288 hits, of which 216 are primitive. Division by the six film rotations leaves 36 distinct cells. Extending it to $n_{\max}=24$ gives 3828 hits, against 3669 from the volume formula. Only rough agreement is to be expected, since the hits are not independent: each brings its five film rotations with it, and each small cell is counted again through its repetitions. Over random film lattice constants between 0.29 and 0.34 nm with $n_{\max}=14$, the ratio of hits to formula averages about 1.0 with a scatter of about 0.3. At small $\varepsilon$ a single good cell can dominate the count: with $\varepsilon=0.5\%$ and $n_{\max}=24$ there are 60 hits against 17 from the formula, and 48 of them are the $n=8$ cell below with its rotations and repetitions. For $n\le8$ and $\varepsilon=0.43\%$ the formula gives only 0.15 hits, so a match this close in so small a cell is uncommon.

No cell has $n<6$. Going up in $n$, the table gives the cell with the lowest largest strain magnitude at that $n$, whenever it improves on all smaller $n$. The first row has a mirror twin at $-18.45^\circ$ with the same $n$, $m$ and strains, which is not listed separately:

| $n$ | $m$ | $\theta$ (deg) | $e_1$ (%) | $e_2$ (%) |
|---|---|---|---|---|
| 6 | 25 | 18.45 | 1.02 | −1.92 |
| 7 | 29 | 19.29 | 1.09 | −1.43 |
| 8 | 33 | 30.00 | 0.42 | −0.35 |

The last has the lowest largest strain in the whole list. Its matrices are

$$M=\begin{pmatrix}2&-1\\0&4\end{pmatrix},\quad N=\begin{pmatrix}6&1\\-3&5\end{pmatrix},\quad G=\begin{pmatrix}0.86968&-0.50211\\0.49827&0.86304\end{pmatrix}.$$

The polar formulas give $\tan\theta=1.00038/1.73272=0.57735$, so $\theta=30^\circ$. They also give $\lambda_1+\lambda_2=2.00077$ and $\lambda_1-\lambda_2=0.00767$, hence $e_1=0.42\%$ and $e_2=-0.35\%$. Modulo $60^\circ$, this orientation puts a zigzag row along $[0001]$.

The angle does not depend on the lattice constants. After a $30^\circ$ turn, the film vectors of this cell are $(3\sqrt3a_f,0)$ and $(\sqrt3a_f/2,\,11a_f/2)$. Their targets are $(2\sqrt3a,0)$ and $(a/\sqrt3,\,4c/3)$. Both $x$ components need the same stretch, so there is no shear, and

$$e_x=\frac{2a}{3a_f}-1=0.42\%,\qquad e_y=\frac{8c}{33a_f}-1=-0.35\% .$$

Two other cells in the list have $\theta=30^\circ$, and none has $\theta=0$. They share $e_x$ and differ in height: $c$ against $4a_f$ for $n=6$, with $e_y=2.77\%$, and $5c/3$ against $7a_f$ for $n=10$, with $e_y=-2.12\%$.

**What the rectangle would miss.** The rectangular translations form a sublattice of index 3. A coincidence lattice either lies inside it or meets it in a lattice of three times the area. A search with the rectangle, at the same largest area, finds 3 of the 36 cells. The other 33 would appear with $3n\ge18$, beyond the limit. The best cell is among them: its $n=8$ becomes 24, or eight rectangles.

**Mirror twins.** The same argument compares $+\theta$ with $-\theta$. The mirror preserves the rectangular sublattice, so the twin of a cell has $n/3$, $n$ or $3n$ substrate cells. Here 31 of the 36 twins differ in size. A twin with $n/3\le4$ would itself be in the list, which starts at 6, so all 31 are three times larger. The other five are the three cells at $30^\circ$, each its own twin, and the $n=6$ pair at $\pm18.45^\circ$. Listing $|\theta|$ alone would hide this.

**What careless matching would do.** Over the stored basis vectors of the 36 cells, the largest difference between a one-vector angle and the polar $\theta$ is $1.3^\circ$, more than the $0.8^\circ$ separating the first two rows of the table. In one of the 36 cells the film basis is not reduced, so a comparison of separately reduced bases would mispair it. Two more cells have ties in the reduction conditions and are paired rightly or wrongly depending on how the tie is broken.

## Elastic cost and neglected effects

For an isotropic sheet with two-dimensional modulus $Y$ and Poisson ratio $\nu$, linear elasticity gives the energy per area

$$W=\frac{Y}{2(1-\nu^2)}\left(e_1^2+e_2^2+2\nu e_1e_2\right).$$

With no stress along the second axis, $\partial W/\partial e_2=0$ gives $e_2=-\nu e_1$ and $W=Ye_1^2/2$, as the definitions of $Y$ and $\nu$ require. With rough values $Y=120$ N/m and $\nu=0.25$, the best cell costs 1.4 mJ/m$^2$, or 0.8 meV per MoS$_2$ unit. The $n=6$ cell at $30^\circ$ costs 29 meV per unit. Against a rough van der Waals adhesion of 200 mJ/m$^2$, the costliest cell in the list reaches a ratio of 0.35. Adhesion as a whole does not choose among cells, however. That depends on the part of it that varies with registry, which is not computed here.

The lattice constants are typical of the real materials. The energies scale with $Y$, which is less certain: with $Y=180$ N/m the best cell costs 1.2 meV per unit and the largest ratio is 0.52. The adhesion is known less well still. A real film departs from the model in several ways:

- **Lattice constant.** A change of $a_f$ by $\mp0.001$ nm moves the largest strain magnitude of the best cell from 0.42% to 0.74% or 0.66%. The $n=8$ cell at $30^\circ$ stays the best in both cases, but its strains are known no better than to a few tenths of a percent. At $a_f=0.319$ nm, with the same sapphire constants, another $n=8$ cell, at $-14.5^\circ$, takes first place.
- **Growth temperature.** Take rough mean expansion coefficients of 8 and $9\times10^{-6}$/K for sapphire along $a$ and $c$, and $7\times10^{-6}$/K for the film. Heating by 900 K to 1200 K changes the strains of the best cell to 0.51% and −0.17%. Five cells enter the 3% list and none leaves. These figures depend on the film coefficient: 5 or $10\times10^{-6}$/K gives strains of 0.69% and 0.01%, or 0.24% and −0.43%, with the same cell still the best.
- **Uniform strain.** A weakly bound film need not adopt the strain of the cell. If it keeps its own lattice constant, it drifts relative to the ideal match. The registry of the best cell repeats on the lattice spanned by $S$ and $GF$ together. In units of $(a/\sqrt3,\,c/33)$ this lattice contains $(3,0)$, $(1,11)$, $(2,0)$ and $(1,4)$, so it is the rectangle $a/\sqrt3=0.275$ nm by $c/33=0.039$ nm. Half a period is lost over $0.137/0.00422\approx33$ nm along $x$ and over $0.0197/0.00345\approx6$ nm along $y$. The short period along $y$ is the eleventh harmonic of the substrate row spacing $c/3$ and is weak if the substrate potential is smooth. The cell then describes local registry, not a strained crystal.
- **Steps.** The step height is $a/2=0.238$ nm. A miscut of $0.2^\circ$ gives terraces about 68 nm wide, many times the cell sides of 1.65 and 1.75 nm. Steps can nevertheless choose between orientations that are degenerate on the terrace.
- **Surface structure.** A reconstruction or an adsorbed layer with a larger period replaces $S$, and the enumeration must then be repeated.

## Stability and failure modes

The angle is well conditioned, because $\lambda_1+\lambda_2$ is close to 2. The principal axes are much more sensitive when $\lambda_1-\lambda_2$ is small, and are undefined at $\lambda_1=\lambda_2$. A change of $a_f$ only scales $G$ and leaves them fixed, but a change of $a$ by 0.001 nm turns them by up to $2.8^\circ$ among the 36 cells, while $\theta$ moves by less than $0.002^\circ$. They should not be used to identify cells.

Cells at the edge of the strain window appear or vanish with rounding of the inputs. It is safer to search with a slightly larger $\varepsilon$ and filter afterwards. The choice of strain measure also shifts the edge: the Green strain is $e+e^2/2$, which differs from the Biot strain by 0.045 percentage points at 3%.

A ranking by strain alone drifts toward larger cells as $n_{\max}$ grows, since the number of candidates rises as $n_{\max}^4$. Results should therefore be reported with both limits. The list supplies candidate cells for an energy calculation that includes atomic relaxation and lateral shifts of the film; it does not predict the orientation that grows.
